# Hartree–Fock estimate of Gaunt effects on AuH bond length and frequency: a numerical check

```python
"""Gaunt effect on R_e and omega_e of AuH, an estimate (Hartree atomic units).
Radial Dirac-Hartree-Fock(+Gaunt) for Au+ gives 6s/5d shifts; these calibrate core
projectors in a pseudopotential RHF model of AuH.  Tested: spinor harmonics, Dirac
levels, Coulomb/Gaunt Fock terms vs pyscf 4c integrals, alpha^2 Z^3/4 for 1s^2,
first-order vs SCF Gaunt energy, and dR=-dE'/k, dk=dE''+V'''dR vs direct minima."""
import numpy as np
from math import factorial, pi, sqrt
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.special import lpmv, erf
from scipy.optimize import brentq
from pyscf import gto, scf, lib
from pyscf.scf import dhf

pc = sc.physical_constants
C0 = 1 / sc.alpha
EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10
CM = pc['hartree-inverse meter relationship'][0] / 100
Z, RRMS, M_AU, M_H = 79, 5.44, 196.96657, 1.007825
MU = M_AU * M_H / (M_AU + M_H) * sc.atomic_mass / sc.m_e
KAP = [-1, 1, -2, 2, -3, 3, -4]
DEG = [2 * abs(k) for k in KAP]
def lof(k): return k if k > 0 else -k - 1

# ---- angular factors by exact quadrature on the sphere
xg, wg = np.polynomial.legendre.leggauss(10)
X, PH = np.repeat(xg, 18), np.tile(2 * pi * np.arange(18) / 18, 10)
WANG = np.repeat(wg, 18) * 2 * pi / 18
def ylm(l, m):
    a = abs(m)
    if a > l: return np.zeros(X.size, complex)
    y = sqrt((2*l+1) / (4*pi) * factorial(l-a) / factorial(l+a)) * lpmv(a, l, X) * np.exp(1j*a*PH)
    return y if m >= 0 else (-1)**a * y.conj()
def chi(k):
    l, out = lof(k), []
    for m2 in range(1 - 2*abs(k), 2*abs(k), 2):
        p, q = sqrt((l + m2/2 + .5) / (2*l+1)), sqrt((l - m2/2 + .5) / (2*l+1))
        u, d = (p, q) if k < 0 else (-q, p)
        out.append([u * ylm(l, (m2-1)//2), d * ylm(l, (m2+1)//2)])
    return np.array(out)
CH = {k: chi(k) for k in range(-4, 5) if k}
SIG = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
st = np.sqrt(1 - X**2)
sig_r = sum(s[:, :, None] * n for s, n in zip(SIG, (st*np.cos(PH), st*np.sin(PH), X)))
for k in KAP:
    assert np.allclose(np.einsum('stp,atp->asp', sig_r, CH[k]), -CH[-k], atol=1e-12)
CK = np.array([sqrt(4*pi/(2*k+1)) * ylm(k, q) * WANG for k in range(8) for q in range(-k, k+1)])
KIDX = np.array([k for k in range(8) for q in range(-k, k+1)])
def amp(x, M, y): return np.einsum('asp,btp,st->abp', x.conj(), y, M) @ CK.T
def byk(t): return np.bincount(KIDX, weights=t.real.sum((0, 1)))
coef = np.zeros((4, 7, 7, 8))        # Coulomb, |A|^2, |B|^2, Re AB*
for a, ka in enumerate(KAP):
    for b, kb in enumerate(KAP):
        coef[0, a, b] = byk(abs(amp(CH[ka], np.eye(2), CH[kb]))**2) / DEG[a]
        for s in SIG:
            A, B = amp(CH[ka], s, CH[-kb]), amp(CH[-ka], s, CH[kb])
            coef[1:, a, b] += np.array([byk(abs(A)**2), byk(abs(B)**2), byk(A*B.conj())]) / DEG[a]

# ---- logarithmic grid; Euler-Maclaurin correction for the kink of the kernel
H = 0.06
r = 2e-6 * np.exp(H * np.arange(281)); w = H * r
rl, rg = np.minimum.outer(r, r), np.maximum.outer(r, r)
GK = np.array([(rl/rg)**k / rg * (1 - np.eye(r.size) * H * (2*k+1) / 12) for k in range(8)])
W = np.tensordot(coef, GK, 1)
def kernels(P, Q, coul, gaunt):
    LL = np.array([p @ p.T for p in P]); SS = np.array([q @ q.T for q in Q])
    dot = lambda u, v: np.einsum('bij,bij->ij', u, v)
    K = np.zeros((7, 3, r.size, r.size))           # LL, LS, SS blocks
    if coul:
        LS = np.array([p @ q.T for p, q in zip(P, Q)])
        rho = sum(n * ((p**2).sum(1) + (q**2).sum(1)) for n, p, q in zip(DEG, P, Q))
        vh = np.diag(GK[0] @ (w * rho) / w)
    if gaunt:
        SL = np.array([q @ p.T for p, q in zip(P, Q)])
    for a in range(7):
        if coul:
            K[a, 0] += vh - dot(W[0, a], LL); K[a, 1] -= dot(W[0, a], LS)
            K[a, 2] += vh - dot(W[0, a], SS)
        if gaunt:
            K[a, 0] += dot(W[1, a], SS); K[a, 1] -= dot(W[3, a], SL); K[a, 2] += dot(W[2, a], LL)
    return K
def expect(Ka, p, q):
    p, q = (p.T * w).T, (q.T * w).T
    return np.sum(p * (Ka[0] @ p)) + 2 * np.sum(p * (Ka[1] @ q)) + np.sum(q * (Ka[2] @ q))
def prims(k, z):
    l, R = lof(k), r[:, None]
    e = np.exp(-z * R**2)
    return R**(l+1) * e, ((l+1+k) * R**l - 2 * z * R**(l+2)) * e    # P, P'+kP/r
def orth(F):
    n = np.sqrt(w @ F**2); s, U = np.linalg.eigh((F/n).T @ (F/n * w[:, None]))
    return U / np.sqrt(s) / n[:, None]
RANGE = {0: (0, 31), 1: (0, 29), 2: (1, 22), 3: (3, 20)}   # exponents 0.012*2^i
BL, BS, PI = [], [], []
for k in KAP:
    p, dp = prims(k, 0.012 * 2.0**np.arange(*RANGE[lof(k)]))
    xl = orth(p); BL.append(p @ xl); BS.append(dp @ orth(dp))
    PI.append((dp @ xl).T @ (BS[-1] * w[:, None]))
def hcore(V, c):
    return [np.block([[L.T @ (L * (w*V)[:, None]), c * D],
                      [c * D.T, S.T @ (S * (w*V)[:, None]) - 2*c*c*np.eye(len(D))]])
            for L, S, D in zip(BL, BS, PI)]
def diis(hist, f, e):
    hist.append((f, e)); del hist[:-10]
    E = np.array([x[1] for x in hist]); B = E @ E.T; d = np.sqrt(np.diag(B))
    y = np.linalg.solve(B / np.outer(d, d) + 1e-12 * np.eye(len(d)), 1 / d) / d
    return sum(c * x[0] for c, x in zip(y / y.sum(), hist))
OCC = [5, 4, 4, 3, 3, 1, 1]                         # Au+, 78 electrons
assert np.dot(OCC, DEG) == 78
xi = 1.5 / (RRMS * 1e-5 / ANG)**2
VNUC = -Z * erf(sqrt(xi) * r) / r
def dirac_fock(c, gaunt, F=None):
    h, hist = hcore(VNUC, c), []
    if F is None:                                   # Thomas-Fermi-like start
        F = hcore(np.minimum(VNUC / (1 + .53625 * r * Z**(1/3) / .8853)**2, -1/(r+1)), c)
    for it in range(80):
        C = [np.linalg.eigh(f)[1][:, len(f)//2:len(f)//2 + o] for f, o in zip(F, OCC)]
        P = [L @ x[:len(x)//2] for L, x in zip(BL, C)]
        Q = [S @ x[len(x)//2:] for S, x in zip(BS, C)]
        K, Fn = kernels(P, Q, True, gaunt), []
        for a in range(7):
            L, S = BL[a] * w[:, None], BS[a] * w[:, None]; ls = L.T @ K[a, 1] @ S
            Fn.append(h[a] + np.block([[L.T @ K[a, 0] @ L, ls], [ls.T, S.T @ K[a, 2] @ S]]))
        fd = [f @ x @ x.T for f, x in zip(Fn, C)]
        err = np.concatenate([(m - m.T).ravel() for m in fd])
        if abs(err).max() < 5e-7:
            E = sum(.5*n*np.trace(x.T @ (a+f) @ x) for n, x, a, f in zip(DEG, C, h, Fn))
            ev = [np.linalg.eigvalsh(f)[len(f)//2:] for f in Fn]
            return E, np.array([ev[0][5], .4*ev[3][2] + .6*ev[4][2]]), Fn, P, Q
        flat = diis(hist, np.concatenate([f.ravel() for f in Fn]), err)
        F = [x.reshape(f.shape) for x, f in
             zip(np.split(flat, np.cumsum([f.size for f in Fn])[:-1]), Fn)]
    raise AssertionError("Dirac-Fock not converged")

# test: lowest level of each kappa, point nucleus Z=20, against the Dirac formula
for k, hm in zip(KAP, hcore(-20 / r, C0)):
    za = 20 / C0
    ex = C0**2 * ((1 + (za / (lof(k)+1-abs(k) + sqrt(k*k - za*za)))**2)**-.5 - 1)
    assert abs(np.linalg.eigvalsh(hm)[len(hm)//2] / ex - 1) < 1e-4
# test: Gaunt energy of hydrogenic 1s^2 at Z=5 against alpha^2 Z^3/4
v = np.linalg.eigh(hcore(-5 / r, C0)[0])[1][:, 31:32]
P = [BL[0] @ v[:31]] + [np.zeros((r.size, 0))] * 6
Q = [BS[0] @ v[31:]] + [np.zeros((r.size, 0))] * 6
eg1s = expect(kernels(P, Q, False, True)[0], P[0], Q[0])
assert abs(eg1s / (125 / 4 / C0**2) - 1) < 1e-2     # next order is (Z alpha)^2
# test: Coulomb and Gaunt Fock terms for every kappa against pyscf 4c integrals
zs = [300., 220., 150., 100.]
mt = gto.M(atom='Ne 0 0 0', basis={'Ne': [[l, [zs[l], 1.]] for l in range(4)]}, verbose=0)
assert np.allclose(np.diag(mt.intor('int1e_ovlp_spinor')), 1)
P, Q, dms, off = [], [], [], 0
for a, k in enumerate(KAP):                         # spinor order: j=l-1/2, then l+1/2
    p, dp = prims(k, np.array([zs[lof(k)]])); n = np.sqrt(w @ p**2)
    ca, cb = 1 - .04*a, .8 + .08*a
    P.append(ca * p / n); Q.append(cb * dp / n / (2 * lib.param.LIGHT_SPEED))
    m = np.zeros(32); m[off:off + DEG[a]] = 1; off += DEG[a]
    dms.append(np.kron(np.outer([ca, cb], [ca, cb]), np.diag(m)).astype(complex))
veff = []
for g in (False, True):
    mf = dhf.UHF(mt); mf.chkfile = None; mf.with_gaunt = g; mf._coulomb_level = 'SSSS'
    vj, vk = mf.get_jk(mt, sum(dms)); veff.append(vj - vk)
Kc, Kg = kernels(P, Q, True, False), kernels(P, Q, False, True)
for a in range(7):                                  # radial grid error is O(h^4)
    rc = np.einsum('ij,ji', veff[0], dms[a]).real
    rgt = np.einsum('ij,ji', veff[1] - veff[0], dms[a]).real
    assert abs(DEG[a] * expect(Kc[a], P[a], Q[a]) / rc - 1) < 1e-4
    assert abs(DEG[a] * expect(Kg[a], P[a], Q[a]) / rgt - 1) < 1e-3

# ---- Au+ : nonrelativistic limit, Dirac-Coulomb, Dirac-Coulomb-Gaunt
e_nr = dirac_fock(30 * C0, False)[1]
E_dc, e_dc, F, P, Q = dirac_fock(C0, False)
E_g, e_g = dirac_fock(C0, True, F)[:2]
Kg = kernels(P, Q, False, True)
EG1 = sum(.5 * DEG[a] * expect(Kg[a], P[a], Q[a]) for a in range(7))
v = np.linalg.eigh(F[0])[1][:, 36:37]
frozen = expect(Kg[0], BL[0] @ v[:31], BS[0] @ v[31:])
d_rel, d_g = e_dc - e_nr, e_g - e_dc
eta = d_g[0] / d_rel[0]
assert EG1 > 0 and frozen > 0 and abs((E_g - E_dc) / EG1 - 1) < 1e-2
assert d_rel[0] < 0 < d_g[0] and abs(eta) < 0.03

# ---- curve tools: interpolation in 1/R, where d/dR = -x^2 d/dx
RS = np.linspace(2.65, 3.85, 7)
x0, sx = 0.32, 0.06
def derivs(E):
    ps = [Polynomial(np.polynomial.polynomial.polyfit((1/RS - x0)/sx, E - np.mean(E), 6))]
    for i in range(3): ps.append(-Polynomial([x0, sx])**2 * ps[-1].deriv() / sx)
    return lambda n, R: ps[n]((1/R - x0) / sx)
def minimum(E):
    f = derivs(E); R = brentq(lambda t: f(1, t), RS[0], RS[-1], xtol=1e-14)
    return R, f(2, R), f(3, R), sqrt(f(2, R) / MU)
def response(E, dE):
    R, k, v3, om = minimum(E); f = derivs(dE); dR = -f(1, R) / k
    return dR, om * (f(2, R) + v3 * dR) / (2 * k), f(1, R), f(2, R)
De, am, bm, Bm = .12, .95, 1.5, 5e-4                # Morse test, analytic minima
def morse(B):
    R = brentq(lambda t: 2*De*am*(np.exp(-am*t) - np.exp(-2*am*t)) - B*bm*np.exp(-bm*t), -.3, .3, xtol=1e-15)
    return np.array([R, sqrt((2*De*am**2*(2*np.exp(-2*am*R) - np.exp(-am*R)) + B*bm**2*np.exp(-bm*R)) / MU)])
got = response(De * (1 - np.exp(-am*(RS-3)))**2, Bm * np.exp(-bm*(RS-3)))[:2]
assert np.allclose(got, (morse(Bm) - morse(-Bm)) / 2, rtol=2e-2, atol=0)

# ---- pseudopotential RHF with core projectors
bas = {'Au': [b for b in gto.basis.load('def2-svp', 'Au') if b[0] < 3], 'H': 'def2-svp'}
def system(atom, charge):
    m = gto.M(atom=atom, basis=bas, ecp={'Au': 'def2-svp'}, charge=charge, unit='Bohr', verbose=0)
    S, eri = m.intor('int1e_ovlp'), m.intor('int2e'); s, U = np.linalg.eigh(S); pr = {}
    for a in (4., 8.):
        o = [gto.intor_cross('int1e_ovlp', m, gto.M(atom='He 0 0 0', basis={'He': [[l, [a, 1.]]]},
             verbose=0)) for l in (0, 2)]
        pr[a] = np.array([t @ t.T for t in o])
    G = (eri - .5 * eri.transpose(0, 2, 1, 3)).reshape(len(S)**2, -1)
    return dict(m=m, S=S, X=U / np.sqrt(s), h=scf.hf.get_hcore(m), G=G, pr=pr)
def rhf(s, D, A=(0., 0.), a=4.):
    h, hist, Xm = s['h'] + np.tensordot(A, s['pr'][a], 1), [], s['X']
    for it in range(100):
        F = h + (s['G'] @ D.ravel()).reshape(h.shape)
        e = F @ D @ s['S']; e = Xm.T @ (e - e.T) @ Xm
        if it and abs(e).max() < 1e-9:
            return .5*np.sum(D*(h+F)) + s['m'].energy_nuc(), np.linalg.eigvalsh(Xm.T @ F @ Xm), D
        if it: F = diis(hist, F, e.ravel())
        c = Xm @ np.linalg.eigh(Xm.T @ F @ Xm)[1][:, :s['m'].nelectron // 2]; D = 2 * c @ c.T
    raise AssertionError("RHF not converged")
def start(s):
    mf = scf.RHF(s['m']); mf.chkfile = None; mf.get_hcore = lambda *a: s['h']
    mf.conv_tol = 1e-10; ref = mf.kernel(); out = rhf(s, mf.make_rdm1())
    assert abs(out[0] - ref) < 1e-7
    return out[2]
ion = system('Au 0 0 0', 1); D0 = start(ion)
def levels(A, a):
    e = rhf(ion, D0, A, a)[1]; assert np.ptp(e[4:9]) < 1e-6
    return np.array([e[9], e[4:9].mean()])
base = levels(np.zeros(2), 4.)
assert abs(base[0] - e_dc[0]) < 0.02                # pseudopotential vs all-electron 6s
def calibrate(target, a):
    A = np.zeros(2)
    for it in range(15):
        f = levels(A, a) - base - target
        if abs(f).max() < 1e-8: return A
        J = np.array([(levels(A + t, a) - base - target - f) / .01 for t in .01*np.eye(2)]).T
        A = A - np.linalg.solve(J, f)
    raise AssertionError("calibration failed")
A_g, A_g8, A_nr = calibrate(d_g, 4.), calibrate(d_g, 8.), calibrate(-d_rel, 4.)
rows, D = [], None
for R in RS:
    s = system('Au 0 0 0; H 0 0 %.10f' % R, 0)
    E, _, D = rhf(s, start(s) if D is None else D)
    t4, t8 = [np.einsum('lij,ij->l', s['pr'][a], D) for a in (4., 8.)]
    rows.append([E, rhf(s, D, A_g)[0], rhf(s, D, -A_g)[0], rhf(s, D, A_nr)[0], A_g @ t4, A_g8 @ t8])
rows = np.array(rows).T
R0, k0, v3, om0 = minimum(rows[0]); Rn, kn, _, omn = minimum(rows[3])
dR, dom, d1, d2 = response(rows[0], rows[4]); dR8, dom8 = response(rows[0], rows[5])[:2]
direct = (np.array(minimum(rows[1])) - np.array(minimum(rows[2]))) / 2
assert abs(direct[0] / dR - 1) < 1e-2 and abs(direct[3] / dom - 1) < 1e-2
dRr, domr = R0 - Rn, om0 - omn
assert dRr < 0 < dR and dom < 0 < domr and abs(dR / dRr) < .03 and abs(dom / domr) < .03
assert 1/3 < eta * dRr / dR < 3 and 1/3 < eta * domr / dom < 3 and .5 < dR8 / dR < 2

def en(t, x): print(f"{t}: {x:.6f} Eh = {x*EV:.4f} eV")
def ln(t, x): print(f"{t}: {x:.5f} bohr = {x*ANG:.5f} A")
def fr(t, x): print(f"{t}: {x:.4e} Eh = {x*EV:.3e} eV = {x*CM:.2f} cm^-1")
print(f"inputs: Z={Z}, r_rms={RRMS} fm, m(Au)={M_AU} u, m(H)={M_H} u")
print(f"c = {C0:.4f} au, alpha^2 = {C0**-2:.4e}, mu = {MU:.2f} m_e, -1/Z = {-1/Z:.5f}")
print(f"1s^2 Z=5 Gaunt: radial {eg1s:.5e} Eh, alpha^2 Z^3/4 {125/4/C0**2:.5e} Eh")
print(f"Au+ E(DC) = {E_dc:.2f} Eh; Gaunt 1st order {EG1:.3f} Eh, SCF {E_g-E_dc:.3f} Eh")
for i, n in enumerate(("6s", "5d avg")):
    en(f"eps({n}) nonrel", e_nr[i]); en(f"eps({n}) DC", e_dc[i]); en(f"eps({n}) DCG", e_g[i])
    en(f"{n} relativistic shift", d_rel[i]); en(f"{n} Gaunt shift, relaxed", d_g[i])
    en(f"eps({n}) pseudopotential", base[i])
en("6s Gaunt shift, frozen", frozen); en("6s core relaxation", d_g[0] - frozen)
print(f"eta = {eta:.5f}, eta*Z = {eta*Z:.3f}")
print(f"A_s, A_d Gaunt, exponent 4 bohr^-2: {A_g[0]:.5f}, {A_g[1]:.5f} Eh")
print(f"A_s, A_d Gaunt, exponent 8 bohr^-2: {A_g8[0]:.5f}, {A_g8[1]:.5f} Eh")
print(f"A_s, A_d nonrel, exponent 4 bohr^-2: {A_nr[0]:.4f}, {A_nr[1]:.4f} Eh")
print(f"R grid: {RS[0]:.2f} to {RS[-1]:.2f} bohr, {RS.size} points")
ln("R_e relativistic", R0); ln("R_e nonrel model", Rn); ln("dR_rel", dRr)
fr("omega relativistic", om0); fr("omega nonrel model", omn); fr("domega_rel", domr)
print(f"k = {k0:.5f} Eh/bohr^2 (nonrel {kn:.5f}), V''' = {v3:.4f} Eh/bohr^3")
print(f"dE' = {d1:.4e} Eh/bohr, dE'' = {d2:.4e} Eh/bohr^2")
print(f"V'''dR = {v3*dR:.4e}, dk = {d2+v3*dR:.4e} Eh/bohr^2")
ln("dR_G formula", dR); ln("dR_G direct SCF", direct[0]); ln("dR_G exponent 8", dR8)
ln("dR_G = eta dR_rel", eta * dRr); ln("dR_G = -dR_rel/Z", -dRr / Z)
fr("domega_G formula", dom); fr("domega_G direct SCF", direct[3]); fr("domega_G exponent 8", dom8)
fr("domega_G = eta domega_rel", eta * domr)
print(f"dR_G/dR_rel = {dR/dRr:.5f}, domega_G/domega_rel = {dom/domr:.5f}")
print(f"domega_G/omega = {dom/om0:.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
inputs: Z=79, r_rms=5.44 fm, m(Au)=196.96657 u, m(H)=1.007825 u
c = 137.0360 au, alpha^2 = 5.3251e-05, mu = 1827.80 m_e, -1/Z = -0.01266
1s^2 Z=5 Gaunt: radial 1.66476e-03 Eh, alpha^2 Z^3/4 1.66410e-03 Eh
Au+ E(DC) = -19035.07 Eh; Gaunt 1st order 24.240 Eh, SCF 24.202 Eh
eps(6s) nonrel: -0.214399 Eh = -5.8341 eV
eps(6s) DC: -0.274602 Eh = -7.4723 eV
eps(6s) DCG: -0.274174 Eh = -7.4606 eV
6s relativistic shift: -0.060203 Eh = -1.6382 eV
6s Gaunt shift, relaxed: 0.000428 Eh = 0.0116 eV
eps(6s) pseudopotential: -0.275044 Eh = -7.4843 eV
eps(5d avg) nonrel: -0.800643 Eh = -21.7866 eV
eps(5d avg) DC: -0.766198 Eh = -20.8493 eV
eps(5d avg) DCG: -0.766456 Eh = -20.8563 eV
5d avg relativistic shift: 0.034445 Eh = 0.9373 eV
5d avg Gaunt shift, relaxed: -0.000258 Eh = -0.0070 eV
eps(5d avg) pseudopotential: -0.765413 Eh = -20.8280 eV
6s Gaunt shift, frozen: 0.001327 Eh = 0.0361 eV
6s core relaxation: -0.000899 Eh = -0.0245 eV
eta = -0.00711, eta*Z = -0.561
A_s, A_d Gaunt, exponent 4 bohr^-2: 0.02460, -0.00489 Eh
A_s, A_d Gaunt, exponent 8 bohr^-2: 0.11722, -0.03638 Eh
A_s, A_d nonrel, exponent 4 bohr^-2: 6.1563, -0.4346 Eh
R grid: 2.65 to 3.85 bohr, 7 points
R_e relativistic: 2.97402 bohr = 1.57378 A
R_e nonrel model: 3.39157 bohr = 1.79474 A
dR_rel: -0.41755 bohr = -0.22096 A
omega relativistic: 9.5639e-03 Eh = 2.602e-01 eV = 2099.03 cm^-1
omega nonrel model: 6.8357e-03 Eh = 1.860e-01 eV = 1500.27 cm^-1
domega_rel: 2.7282e-03 Eh = 7.424e-02 eV = 598.76 cm^-1
k = 0.16718 Eh/bohr^2 (nonrel 0.08541), V''' = -0.4392 Eh/bohr^3
dE' = -3.4809e-04 Eh/bohr, dE'' = 1.2019e-04 Eh/bohr^2
V'''dR = -9.1440e-04, dk = -7.9421e-04 Eh/bohr^2
dR_G formula: 0.00208 bohr = 0.00110 A
dR_G direct SCF: 0.00208 bohr = 0.00110 A
dR_G exponent 8: 0.00206 bohr = 0.00109 A
dR_G = eta dR_rel: 0.00297 bohr = 0.00157 A
dR_G = -dR_rel/Z: 0.00529 bohr = 0.00280 A
domega_G formula: -2.2717e-05 Eh = -6.182e-04 eV = -4.99 cm^-1
domega_G direct SCF: -2.2716e-05 Eh = -6.181e-04 eV = -4.99 cm^-1
domega_G exponent 8: -2.2435e-05 Eh = -6.105e-04 eV = -4.92 cm^-1
domega_G = eta domega_rel: -1.9389e-05 Eh = -5.276e-04 eV = -4.26 cm^-1
dR_G/dR_rel = -0.00499, domega_G/domega_rel = -0.00833
domega_G/omega = -0.00238
ALL CHECKS PASSED
```
